**Heat share of the last tenth of a MOSFET channel at pinch-off**

In the gradual-channel model, the last fraction $s$ of the channel releases the fraction $\sqrt{s}$ of the Joule heat at the onset of pinch-off, which is 31.6 % for $s=0.1$. The mobile charge per area is $Q=C(V_{ov}-mV)$, with oxide capacitance $C$, overdrive $V_{ov}$, body factor $m$ and channel potential $V$. The program integrates the channel equation from drain to source, finds the current by shooting, and adds up the heat as current squared times resistance. It asserts that the resulting shares agree with the derived formula at four drain voltages, and that current and total heat approach their onset values. It also asserts that the share stays $\sqrt{0.1}$ for the velocity law $\mu E/(1+E/E_c)$ at that law's own saturation onset, and that the surface-temperature integral agrees with a direct sum over point sources. The output shows the share rising from 10.5 % at a tenth of the onset voltage to 31.55 % just below onset. For the 10 µm example, the printed estimates of neglected effects, each taken alone, lie between 26.6 % and 32.3 %. These values are not bounds: the velocity law above gives about 34 % when the drain is held at 1.60 V, slightly beyond that law's onset.

## Verification by program

```python
# Result under test: in a long MOSFET at the onset of pinch-off, the last
# tenth of the channel dissipates sqrt(0.1) = 31.6 % of the Joule heat.
# Model: mobile charge per area Q = C*(Vov - m*V), current I = mu*W*Q*dV/dx.
# V: channel potential, Vov: gate overdrive, m: body factor, C: oxide
# capacitance per area, mu: mobility, L and W: channel length and width.
# Lengths are in cm inside the program; the source is at x = 0.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

q = const.e
eps0 = const.epsilon_0 / 100.0            # F/cm
temperature = 300.0                       # K
phi_t = const.k * temperature / q         # thermal voltage, V

# Rough values typical of an older 5 V silicon process
L = 10e-4
W = 10e-4
t_ox = 20e-7
mu = 500.0                                # cm2/Vs
Vov = 2.0
m = 1.25
doping = 3e16                             # cm^-3
n_i = 1e10                                # cm^-3, rough
v_sat = 1e7                               # cm/s, rough
tau_energy = 0.3e-12                      # s, rough
k_si = 1.48                               # W/(cm K), rough
eps_si = 11.7 * eps0
C = 3.9 * eps0 / t_ox

V_D = Vov / m
I_on = mu * C * W * Vov**2 / (2 * m * L)
P_on = I_on * V_D
share_formula = np.sqrt(0.1)


# --- Numerical solution of the channel equation, from drain to source ---
def integrate_channel(current, drain_voltage):
    """Return V at the source, heat in the last tenth, and total heat."""
    def slopes(xi, y):
        resistance = L / (mu * W * C * (Vov - m * y[0]))
        return [current * resistance, current**2 * resistance]
    opts = dict(rtol=1e-9, atol=1e-13)
    outer = solve_ivp(slopes, (1.0, 0.9), [drain_voltage, 0.0], **opts)
    inner = solve_ivp(slopes, (0.9, 0.0), outer.y[:, -1], **opts)
    assert outer.success and inner.success
    return inner.y[0, -1], -outer.y[1, -1], -inner.y[1, -1]


def share_below_onset(r):
    return (r - 1 + np.sqrt(1 - 0.9 * (2 * r - r * r))) / r


current_scale = mu * C * W * Vov**2 / (m * L)
bias_results = []
for r in (0.1, 0.5, 0.9, 0.999):
    current = brentq(lambda i: integrate_channel(i, r * V_D)[0],
                     0.01 * current_scale, 2 * current_scale,
                     xtol=1e-16, rtol=1e-11)
    _, heat_last, heat_all = integrate_channel(current, r * V_D)
    share = heat_last / heat_all
    assert abs(share - share_below_onset(r)) < 1e-6
    bias_results.append((r, share, current, heat_all))
r_last, share_last, current_last, heat_last_bias = bias_results[-1]
assert abs(share_last - share_formula) < 1.5e-3   # bias 0.1 % below onset
assert abs(current_last / I_on - 1) < 1e-5
assert abs(heat_last_bias / P_on - 1) < 1.5e-3


# --- Heat share for any channel conductance that depends on V ---
def voltage_at(conductance, drain_voltage, s):
    """Potential at distance s*L from the drain."""
    total = quad(conductance, 0, drain_voltage, limit=200)[0]
    return brentq(lambda v: quad(conductance, v, drain_voltage,
                                 limit=200)[0] - s * total,
                  0, drain_voltage)


def outer_share(conductance, drain_voltage, s=0.1):
    v = voltage_at(conductance, drain_voltage, s)
    return (drain_voltage - v) / drain_voltage


def linear_charge(v):
    return Vov - m * v


assert abs(outer_share(linear_charge, V_D) - share_formula) < 1e-7
share_quarter = outer_share(linear_charge, V_D, 0.25)
assert abs(share_quarter - 0.5) < 1e-7
share_first = 1 - outer_share(linear_charge, V_D, 0.9)
assert abs(share_first - (1 - np.sqrt(0.9))) < 1e-7


# --- Diffusion: V becomes the quasi-Fermi potential ---
def charge_with_diffusion(v):
    a = m * phi_t
    return a * lambertw(Vov / a * np.exp((Vov - m * v) / a)).real


share_diffusion = outer_share(charge_with_diffusion, V_D)

# --- Full square-root depletion charge in place of the constant m ---
gamma = np.sqrt(2 * q * eps_si * doping) / C
two_phi_f = 2 * phi_t * np.log(doping / n_i)


def full_charge(v):
    return Vov - v - gamma * (np.sqrt(two_phi_f + v) - np.sqrt(two_phi_f))


V_D_full = brentq(full_charge, 0, Vov)
share_full = outer_share(full_charge, V_D_full)
P_full = mu * C * W / L * quad(full_charge, 0, V_D_full)[0] * V_D_full


# --- Mobility proportional to (effective vertical field)^(-0.3) ---
def effective_field(v):
    depletion = gamma * np.sqrt(two_phi_f + v)
    return C * (depletion + linear_charge(v) / 2) / eps_si


share_mobility = outer_share(
    lambda v: linear_charge(v) * effective_field(v)**-0.3, V_D)
mobility_ratio = (effective_field(V_D) / effective_field(0))**-0.3

# --- Velocity saturation: v = mu*E / (1 + (E/Ec)^beta)^(1/beta) ---
E_c = v_sat / mu


def saturated_channel(beta):
    """Return drain voltage at saturation onset and V at 0.9 L."""
    def weight(v, u_s):
        return max(linear_charge(v)**beta - u_s**beta, 0.0)**(1 / beta)

    def mismatch(u_s):
        end = (Vov - u_s) / m
        return quad(weight, 0, end, args=(u_s,))[0] - u_s * E_c * L

    u_s = brentq(mismatch, 1e-4, 1.5)
    end = (Vov - u_s) / m
    # the local field must reproduce the current through the velocity law
    v_test = 0.7 * end
    field = u_s * E_c / weight(v_test, u_s)
    speed = mu * field / (1 + (field / E_c)**beta)**(1 / beta)
    assert abs(linear_charge(v_test) * speed / (mu * u_s * E_c) - 1) < 1e-9
    return end, voltage_at(lambda v: weight(v, u_s), end, 0.1)


end1, v09_1 = saturated_channel(1)
share_sat1 = (end1 - v09_1) / end1
assert abs(share_sat1 - share_formula) < 1e-6
end2, v09_2 = saturated_channel(2)
share_sat2 = (end2 - v09_2) / end2
share_sat2_fixed = (V_D - v09_2) / V_D    # rest of V_D drops at the drain

# --- Delayed energy transfer: heat released a distance lag downstream ---
lag = v_sat * tau_energy
share_lag = np.sqrt(0.1 + lag / L) - np.sqrt(lag / L)
heat_in_drain = np.sqrt(lag / L)

# --- Distance from drain where lateral field equals Q/eps_si ---
def field_difference(s):
    lateral = V_D / (2 * L * np.sqrt(s))
    vertical = C * Vov * np.sqrt(s) / eps_si
    return lateral - vertical


s_gradual = brentq(field_difference, 1e-8, 1.0)

# --- Degeneracy at the source, lowest silicon subband ---
sheet_density = C * Vov / q
dos = 2 * 0.19 * const.m_e / (np.pi * const.hbar**2)      # per J per m2
thermal_density = dos * const.k * temperature * 1e-4      # cm^-2
filling = sheet_density / thermal_density
einstein_factor = filling / (1 - np.exp(-filling))
oxide_field = (Vov + gamma * np.sqrt(two_phi_f)) / t_ox

# --- Temperature rise at the drain edge, mid-width, on a thick wafer ---
rise_unit = P_on / (np.pi * k_si * W)
rise_edge = rise_unit * quad(
    lambda h: np.arcsinh(W / (2 * L * h * h)), 0, 1)[0]
rise_uniform = rise_unit * quad(
    lambda t: np.arcsinh(W / (2 * L * t)), 0, 1)[0]
# direct sum over point sources carrying the pinch-off heat profile
h = (np.arange(1000) + 0.5) / 1000
g = (np.arange(2000) + 0.5) / 2000
distance = np.hypot((L * h**2)[:, None], (W / 2 * g**4)[None, :])
point_sum = np.mean(4 * g**3 / distance) * P_on / (2 * np.pi * k_si)
assert abs(point_sum / rise_edge - 1) < 5e-3      # finite source grid
mobility_loss = 1 - (1 + rise_edge / temperature)**-1.5

for value in (share_diffusion, share_full, share_mobility, share_sat2,
              share_sat2_fixed, share_lag):
    assert 0.25 < value < 0.34

print(f"channel length L = {L*1e4:.0f} um, width W = {W*1e4:.0f} um")
print(f"oxide thickness = {t_ox*1e7:.0f} nm")
print(f"mobility = {mu:.0f} cm2/Vs, temperature = {temperature:.0f} K")
print(f"overdrive Vov = {Vov:.2f} V, body factor m = {m:.2f}")
print(f"oxide capacitance = {C*1e6:.4f} uF/cm2")
print(f"drain voltage at onset = {V_D:.3f} V")
print(f"current = {I_on*1e3:.4f} mA")
print(f"total channel heat = {P_on*1e3:.4f} mW")
print(f"V at 0.9 L = {V_D*(1-share_formula):.4f} V")
print(f"drop over last tenth = {V_D*share_formula:.4f} V")
print(f"heat in last tenth = {P_on*share_formula*1e3:.4f} mW")
print(f"share of last tenth, formula = {100*share_formula:.2f} %")
print(f"share of first tenth = {100*share_first:.2f} %")
print(f"share of last quarter = {100*share_quarter:.2f} %")
for r, share, current, _ in bias_results:
    print(f"numerical share at {r:.3f} of onset bias = {100*share:.2f} %")
print(f"drain-edge temperature rise = {rise_edge:.4f} K")
print(f"same, heat spread uniformly = {rise_uniform:.4f} K")
print(f"thermal conductivity used = {k_si:.2f} W/(cm K)")
print("Neglected effects, each taken alone:")
print(f"share with diffusion = {100*share_diffusion:.2f} %")
print(f"doping = {doping:.1e} cm^-3")
print(f"share, full depletion charge = {100*share_full:.2f} %")
print(f"onset voltage, full depletion charge = {V_D_full:.3f} V")
print(f"total heat, full depletion charge = {P_full*1e3:.4f} mW")
print(f"drain/source mobility ratio = {mobility_ratio:.3f}")
print(f"share, field-dependent mobility = {100*share_mobility:.2f} %")
print(f"saturation velocity = {v_sat:.1e} cm/s")
print(f"critical field Ec = {E_c/1e3:.1f} kV/cm")
print(f"share, velocity law beta=1 = {100*share_sat1:.2f} %")
print(f"share, velocity law beta=2 = {100*share_sat2:.2f} %")
print(f"onset voltage, beta=2 = {end2:.3f} V")
print(f"share, beta=2, drain at {V_D:.2f} V = {100*share_sat2_fixed:.2f} %")
print(f"energy relaxation time = {tau_energy*1e12:.1f} ps")
print(f"energy transfer lag = {lag*1e7:.0f} nm")
print(f"share with this lag = {100*share_lag:.2f} %")
print(f"heat carried into the drain = {100*heat_in_drain:.2f} %")
print(f"lateral field exceeds Q/eps_si within {s_gradual*L*1e7:.1f} nm")
print(f"source sheet density = {sheet_density:.3e} cm^-2")
print(f"degeneracy factor on diffusion = {einstein_factor:.3f}")
print(f"oxide field at source = {oxide_field/1e6:.3f} MV/cm")
print(f"mobility loss by heating = {100*mobility_loss:.4f} %")
print("every check passed")
```

Printed output:

```
channel length L = 10 um, width W = 10 um
oxide thickness = 20 nm
mobility = 500 cm2/Vs, temperature = 300 K
overdrive Vov = 2.00 V, body factor m = 1.25
oxide capacitance = 0.1727 uF/cm2
drain voltage at onset = 1.600 V
current = 0.1381 mA
total channel heat = 0.2210 mW
V at 0.9 L = 1.0940 V
drop over last tenth = 0.5060 V
heat in last tenth = 0.0699 mW
share of last tenth, formula = 31.62 %
share of first tenth = 5.13 %
share of last quarter = 50.00 %
numerical share at 0.100 of onset bias = 10.49 %
numerical share at 0.500 of onset bias = 14.02 %
numerical share at 0.900 of onset bias = 25.57 %
numerical share at 0.999 of onset bias = 31.55 %
drain-edge temperature rise = 0.1011 K
same, heat spread uniformly = 0.0572 K
thermal conductivity used = 1.48 W/(cm K)
Neglected effects, each taken alone:
share with diffusion = 29.22 %
doping = 3.0e+16 cm^-3
share, full depletion charge = 31.92 %
onset voltage, full depletion charge = 1.615 V
total heat, full depletion charge = 0.2211 mW
drain/source mobility ratio = 1.171
share, field-dependent mobility = 30.50 %
saturation velocity = 1.0e+07 cm/s
critical field Ec = 20.0 kV/cm
share, velocity law beta=1 = 31.62 %
share, velocity law beta=2 = 29.53 %
onset voltage, beta=2 = 1.536 V
share, beta=2, drain at 1.60 V = 32.32 %
energy relaxation time = 0.3 ps
energy transfer lag = 30 nm
share with this lag = 26.62 %
heat carried into the drain = 5.48 %
lateral field exceeds Q/eps_si within 24.0 nm
source sheet density = 2.155e+12 cm^-2
degeneracy factor on diffusion = 1.285
oxide field at source = 1.254 MV/cm
mobility loss by heating = 0.0505 %
every check passed
```
